# Recovering a barrier distribution from the logarithmic time derivative of threshold shift

## Definitions and conventions

A thin-film transistor is held at constant temperature $T$ and constant gate bias from $t=0$. Its threshold voltage moves by $\Delta V(t)$ because sites in or near the channel convert from a neutral to a charged state. Energies are in eV, and $k$ is Boltzmann's constant.

**Assumptions.**

1. The sites are independent, start unconverted and do not convert back.
2. A site with barrier $E$ converts at the rate $\kappa(E)=\nu e^{-E/kT}$, with the same attempt frequency $\nu$ for all sites.
3. The contributions to $\Delta V$ add. Sites with barriers between $E$ and $E+dE$ contribute $g(E)\,dE$ once all are converted.

The function $g\ge 0$, in V/eV, is the barrier distribution weighted by each site's effect on the threshold. It is integrable, and zero for $E<0$. Define

$$E^*=kT\ln(\nu t),\qquad D(E^*)=\frac{d\,\Delta V}{dE^*}\bigg|_T .$$

Since $dE^*=kT\,d\ln t$ at fixed $T$, the slope per decade of time is $kT\ln 10\cdot D$. Euler's constant is $\gamma=0.5772$.

## The theorem

**Theorem.** Under assumptions 1 to 3:

(i) For every $E^*$,
$$D(E^*)=\int_{-\infty}^{\infty} g(E^*+kT\,x)\,w(x)\,dx,\qquad w(x)=e^{-x-e^{-x}} .$$

(ii) If $g$ has a continuous, bounded second derivative,
$$\big|D(E^*)-g(E^*+\gamma kT)\big|\le \frac{\pi^2}{12}(kT)^2\max|g''| .$$

(iii) If the first three derivatives of $g$ are continuous and bounded,
$$g(E)=D(E-\gamma kT)-\frac{\pi^2}{12}(kT)^2D''(E-\gamma kT)+O\big((kT)^3\big).$$

The derivative thus returns the barrier distribution, displaced by $\gamma kT$ and smeared over a few $kT$. Where $g'\neq0$, the bare reading $g(E^*)\approx D(E^*)$ is in error at first order in $kT$.

## Lemma 1: the shift as a function of $E^*$

The unconverted fraction $n$ of the sites with barrier $E$ obeys $\dot n=-\kappa n$ with $n(0)=1$, so $n=e^{-\kappa t}$. The exponent is

$$\kappa t=\nu t\,e^{-E/kT}=e^{E^*/kT}e^{-E/kT}=e^{(E^*-E)/kT}.$$

Summing the converted fractions gives

$$\Delta V=\int g(E)\Big[1-\exp\!\big(-e^{(E^*-E)/kT}\big)\Big]dE .$$

Sites well below $E^*$ have converted and sites well above it have not. The boundary rises by $kT\ln10$ per decade of time.

## Lemma 2: the kernel's moments

Put $u=e^{-x}$, so that $dx=-du/u$. For $\mathrm{Re}\,s<1$,

$$\int_{-\infty}^{\infty}w(x)e^{sx}dx=\int_0^\infty u\,e^{-u}u^{-s}\frac{du}{u}=\int_0^\infty u^{-s}e^{-u}du=\Gamma(1-s).$$

At $s=0$ this is 1, so $w$ is normalized. The product formula for the gamma function gives, for $|s|<1$,

$$\ln\Gamma(1-s)=\gamma s-\sum_{n=1}^\infty\Big[\ln\Big(1-\frac sn\Big)+\frac sn\Big]=\gamma s+\sum_{m=2}^\infty\frac{\zeta(m)}{m}s^m ,$$

where the logarithm was expanded and the sum over $n$ done first. The coefficient of $s^m/m!$ is the $m$-th cumulant. The mean is therefore $\gamma$, the variance $2\zeta(2)/2=\pi^2/6$, and the third central moment $6\zeta(3)/3=2\zeta(3)$.

## Proof of the theorem

**(i)** Let $y=(E^*-E)/kT$. The bracket in Lemma 1 has the derivative

$$\frac{\partial}{\partial E^*}\big[1-e^{-e^{y}}\big]=\frac{1}{kT}e^{y-e^{y}} .$$

It never exceeds $1/(e\,kT)$, and $g$ is integrable, so one may differentiate under the integral. Now put $E=E^*+kT\,x$. Then $y=-x$ and $dE=kT\,dx$; the factors $kT$ cancel and (i) follows.

**(ii)** Expand $g$ about $E_s=E^*+\gamma kT$. With $\xi=x-\gamma$,

$$g(E_s+kT\xi)=g(E_s)+kT\,\xi\,g'(E_s)+R,\qquad |R|\le\tfrac12(kT)^2\xi^2\max|g''| .$$

Average over $w$. The linear term vanishes because $\xi$ has mean zero, and $\xi^2$ averages to $\pi^2/6$, which gives the bound.

**(iii)** One more term of the expansion, at $E^*=E-\gamma kT$, gives

$$D(E-\gamma kT)=g(E)+\frac{\pi^2}{12}(kT)^2g''(E)+O\big((kT)^3\big).$$

Differentiating (i) twice shows that $D''$ is the same average of $g''$. Since $g'''$ is bounded, $D''(E-\gamma kT)=g''(E)+O(kT)$. Replacing $g''$ by $D''$ costs only a term of third order. $\square$

The three orders were tested on an asymmetric distribution: 70 % of the weight in a Gaussian at 0.70 eV (standard deviation 0.09 eV) and 30 % in one at 0.92 eV (0.07 eV). At the barrier 0.80 eV, $kT$ was halved from 3 to 1.5 meV. The errors of the bare, shifted and curvature-corrected readings fell with the powers 0.92, 2.02 and 3.01 of $kT$.

## Remarks on resolution

**Remark 1: a single barrier.** If all sites share the barrier $E_0$, Lemma 1 gives $D\propto e^{y-e^y}$ with $y=(E^*-E_0)/kT$. The maximum, $e^{-1}$, is at $y=0$. At half maximum $u=e^y$ satisfies $ue^{-u}=1/(2e)$, so $u=-W(-1/(2e))$, where $W$ is the Lambert function. Its two real branches give two values of $u$, and the logarithm of their ratio is the full width, $2.45\,kT$. At 360 K this is 0.076 eV. A peak of about this width is no evidence of a distribution.

**Remark 2: fine structure.** Let $g$ contain a small ripple $a\cos(qE)$ of period $P=2\pi/q$. By (i) and Lemma 2, $D$ contains $\mathrm{Re}\,[a\,e^{iqE^*}\Gamma(1-is)]$ with $s=qkT=2\pi kT/P$. From $\Gamma(1+z)\Gamma(1-z)=\pi z/\sin\pi z$ at $z=is$,

$$|\Gamma(1-is)|=\left[\frac{\pi s}{\sinh\pi s}\right]^{1/2}\to(2\pi s)^{1/2}e^{-\pi s/2}\quad(s\gg1).$$

At 360 K a ripple of period 0.20 eV keeps 54 % of its amplitude, and one of 0.10 eV keeps 16 %. Undoing the second loss multiplies noise of that period by 6. The broadening can be inverted in principle, but for $P\ll2\pi kT$ the amplification of noise grows almost exponentially with $1/P$.

**Remark 3: moments.** Suppose the whole peak is measured and $g$ has a finite variance. In (i), $E^*=E-kT\,x$, with $E$ distributed as $g$ and $x$ independently as $w$. Means subtract and variances add:

$$\overline{E^*}=\overline E-\gamma kT,\qquad \mathrm{Var}(E^*)=\mathrm{Var}(E)+\frac{\pi^2}{6}(kT)^2 .$$

These relations need no smoothness.

**Remark 4: finite sampling.** A difference quotient over an interval $h$ of $E^*$ is the mean of $D$ over that interval. Expanding about its midpoint,

$$\frac1h\int_{-h/2}^{h/2}\Big[D+D'z+\tfrac12D''z^2\Big]dz=D+\frac{h^2}{24}D'' ,$$

to leading order in $h$.

## Worked example

The parameters lie in the regime of an amorphous In-Ga-Zn-O transistor under positive gate bias in the dark. They are rough: $\nu=10^7$ s$^{-1}$, and Gaussian barriers with centre $E_c=0.75$ eV and standard deviation $\sigma=0.10$ eV. The full shift is 4 V. The gate oxide is 100 nm of SiO$_2$ and the overdrive (gate voltage above threshold) is 20 V. The Gaussian's weight below $E=0$, 7.5 standard deviations from the centre, is negligible.

At 360 K, $kT=0.03102$ eV and $\gamma kT=0.0179$ eV. At $t=10^3$ s,

$$E^*=0.03102\ \text{eV}\times\ln(10^{10})=0.714\ \text{eV},\qquad E_s=0.714+0.018=0.732\ \text{eV}.$$

In the table, the last column applies (iii) at $E=E_s$. All columns from the third on are in V/eV.

| $t$ (s) | $E^*$ (eV) | $D$ | $g(E^*)$ | $g(E_s)$ | recovered |
|---|---|---|---|---|---|
| $10$ | 0.571 | 4.78 | 3.24 | 4.39 | 4.36 |
| $10^2$ | 0.643 | 10.34 | 8.99 | 10.72 | 10.51 |
| $10^3$ | 0.714 | 14.62 | 14.97 | 15.71 | 15.59 |
| $10^4$ | 0.786 | 13.28 | 14.97 | 13.82 | 14.00 |
| $10^5$ | 0.857 | 7.64 | 8.99 | 7.30 | 7.47 |

At 10 s the bare reading is 47 % above the true $g(E^*)$, while the shifted reading is 9 % above $g(E_s)$. The curvature correction brings all five values within 2.5 % of the truth.

At $10^3$ s the bare reading is the better of the two uncorrected ones, by cancellation. Its error to second order is

$$\gamma kT\,g'+\tfrac12\Big(\gamma^2+\frac{\pi^2}{6}\Big)(kT)^2g''\approx0.957-1.244=-0.287\ \text{V/eV},$$

with $g'=(E_c-E^*)g/\sigma^2$ and $g''=[(E_c-E^*)^2/\sigma^2-1]\,g/\sigma^2$ at $E^*$. The computed error is $-0.35$ V/eV. Displacement and smearing have opposite signs here. On the far side of the peak, at $10^4$ s, they add, and the bare reading is 11 % low.

The peak of $D$ is 14.9 V/eV, against 16.0 V/eV for $g$. Between 0.40 and 1.10 eV the shifted reading errs by at most 1.09 V/eV, within the bound of 1.26 V/eV.

The peak lies at $E^*=0.7348$ eV, reached after about 1900 s. Adding $\gamma kT$ gives 0.7527 eV, which is 2.7 meV too high. This remainder comes from the kernel's skewness. Near the centre $g''\approx-g(E_c)/\sigma^2$ and $g''''\approx3g(E_c)/\sigma^4$. With the skewness term $\tfrac13\zeta(3)(kT)^3g'''$ included, $D'=0$ gives the displacement

$$\delta\approx\frac{\zeta(3)(kT)^3}{\sigma^2}=3.6\ \text{meV}$$

to leading order; higher orders account for the difference from 2.7 meV.

The moments of the complete peak do better. Its mean is 0.732 eV and its standard deviation 0.1076 eV, and Remark 3 returns 0.750 eV and 0.100 eV. The times from 10 to $10^5$ s, however, span only 0.29 eV of $E^*$, during which the shift grows from 0.28 to 3.51 V out of 4 V. A complete peak needs other temperatures as well; $kT$ then differs between its parts, and Remark 3 holds only approximately.

One reading per decade means $h=0.0714$ eV. Between $10^3$ and $10^4$ s the shift rises from 1.723 to 2.757 V, a quotient of 14.5 V/eV. The derivative at the midpoint is 14.7 V/eV, and Remark 4 accounts for the 2 % loss.

## Finding the attempt frequency

A wrong value $r\nu$ replaces $E^*$ by $E^*+kT\ln r$. The curve keeps its shape but moves by an amount proportional to $T$. Curves at $T_1$ and $T_2$ that should coincide, up to terms of order $(kT)^2$, when plotted against $E^*+\gamma kT$ then separate by $k(T_2-T_1)\ln r$. The best overlap thus gives an estimate of $\nu$, provided that $g$ and $\nu$ do not themselves depend on temperature. It is not exact, because the smearing differs between the two temperatures. For the example, a least-squares overlap of the $D$ curves at 330 and 390 K, each covering 10 to $10^5$ s, gives a $\nu$ roughly 30 % too low.

For a symmetric $g$, half of the full shift is reached near $E_s=E_c$. To see this, let $G(E)=\int_{-\infty}^{E}g\,dE'$. Integrating (i) gives $\Delta V=\int G(E^*+kTx)w\,dx=G(E_s)+\frac{\pi^2}{12}(kT)^2g'(E_s)+\dots$, and $g'=0$ at the centre. Equating $kT[\ln(\nu t_{1/2})+\gamma]$ at the two temperatures and solving for $\ln\nu$,

$$\ln\nu=\frac{T_1(\ln t_1+\gamma)-T_2(\ln t_2+\gamma)}{T_2-T_1},$$

with times in seconds and $\nu$ in s$^{-1}$. The model's half-conversion times are 16,398 s at 330 K and 285.9 s at 390 K:

$$\ln\nu=\frac{330\times10.282-390\times6.233}{60}=16.04,\qquad \nu=9.2\times10^6\ \text{s}^{-1}.$$

This is 8 % below the true value; the neglected skewness term is larger at the higher temperature. An error in temperature can matter more. At $10^3$ s an error of 1 K moves $E^*$ by $k\ln(\nu t)=2.0$ meV, while a unit of $\ln\nu$ separates the two curves by only $k\times60\ \text{K}=5.2$ meV. An error of 1 K in one temperature thus changes $\nu$ by a factor of about 1.5.

## Where the assumptions fail

**Loss of overdrive.** As the threshold rises, fewer carriers remain to drive the conversion. Suppose all rates carry the factor $1-\Delta V/V_o$, with $V_o=20$ V the initial overdrive. In the reduced time $\tau$, with $d\tau=(1-\Delta V/V_o)\,dt$, each site again obeys $dn/d\tau=-\kappa n$. Hence $\Delta V$ is the old function of $\tau$, and $t=\int d\tau/(1-\Delta V(\tau)/V_o)$. For the example the peak falls by 2.3 % and half conversion moves up by 2.6 meV.

If the rates follow $e^{E_F/kT}$ instead, the fall of the channel's Fermi level $E_F$, measured from the band edge, matters. In one two-dimensional band with $N$ states per unit area and energy, the carrier density is $n_c=NkT\ln(1+e^{E_F/kT})$. With a rough effective mass of 0.34 electron masses, $NkT=4.4\times10^{12}$ cm$^{-2}$, close to the carrier density of $4.3\times10^{12}$ cm$^{-2}$, so the channel is partly degenerate. $E_F$ falls by 9 meV up to $10^5$ s; with this factor in the rates the peak falls by 3.4 % and half conversion moves up by 3.9 meV. This estimate leaves out higher subbands and the localized tail states of an amorphous film, which also hold carriers.

**Reverse conversion.** Let the converted state lie lower by $\Delta$ for all sites. The converted fraction $p$ obeys $\dot p=\kappa(1-p)-\kappa e^{-\Delta/kT}p$. With $f=1/(1+e^{-\Delta/kT})$ the solution is $p=f(1-e^{-\kappa t/f})$, so $D$ is multiplied by $f$ and displaced by $-kT\ln(1/f)$. For $\Delta=0.10$ eV this is a loss of 3.8 % and a displacement of 1.2 meV. Assumption 1 requires $\Delta\gg kT$.

**Stray light.** Let light convert the same sites at a rate $r$ that does not depend on the barrier. Then $\kappa$ becomes $\kappa+r$ in Lemma 1, and applying $(t/kT)\,d/dt$ gives

$$D_{\rm light}=e^{-rt}\Big[D+\frac{rt}{kT}\int g\,e^{-\kappa t}dE\Big].$$

The integral is the shift that would still be to come in the dark. For $r=10^{-6}$ s$^{-1}$ at $10^5$ s, $rt=0.1$ and the integral is $4-3.514=0.486$ V:

$$D_{\rm light}=0.905\,(7.64+1.57)=8.33\ \text{V/eV},$$

9 % above the dark value. Barriers above $kT\ln(\nu/r)=0.93$ eV are crossed mainly with the help of light, and the higher they lie, the less information the derivative carries on them. Light that charges other sites lies outside this model.

**Comparison with real devices.** The oxide field of 2 MV/cm is well below the rough breakdown field of 10 MV/cm for SiO$_2$. A shift of several volts is large; a well-passivated device can shift far less, which scales $g$ down and weakens the loss of overdrive. The field can lower a barrier: for a unit charge moving 0.1 nm along it in the oxide, by 0.02 eV. In the channel, where the permittivity is higher, the field and the lowering are smaller. What is recovered is the distribution under the stress field.

A disordered film is likely to break the assumption of one attempt frequency. If $\ln\nu$ varies independently of $E$, each site's position on the $E^*$ axis gains an independent term, and $(kT)^2\mathrm{Var}(\ln\nu)$ adds to the variance of $D$. A standard deviation of half a decade raises the width of $D$ from 0.108 to 0.113 eV. Read with a single $\nu$, this gives a barrier width of $(0.1134^2-0.0016)^{1/2}=0.106$ eV instead of 0.100 eV. Tunnelling to sites at different depths also spreads $\nu$, and this spread need not be independent of $E$; the variances then no longer simply add. The time derivative sorts the sites by rate, and only to within the kernel's width, because each conversion is a random event. When $\nu$ varies among sites of equal barrier, the rate alone does not determine the barrier. The numerical output lists the main values used here.

## Values computed for the example and the checks

```
attempt frequency 1.0e+07 1/s; stress temperature 360 K
barriers: centre 0.75 eV, std dev 0.10 eV
full shift 4.0 V; overdrive 20 V; oxide 100 nm, permittivity 3.9
kT 0.03102 eV; gamma*kT 0.01791 eV; kT*ln10 0.07143 eV
kernel: mean 0.5772, variance 1.6449, third 2.4041
single-barrier full width 2.4464 kT = 0.0759 eV
error orders (bare, shifted, corrected): [0.92  2.016 3.011]
t(s)  E*(eV)  shift(V)  D  g(E*)  E*+gamma*kT(eV)  g there  recovered g  (D, g in V/eV)
1e+01 0.5715 0.2752 4.775 3.241 0.5894 4.392 4.365
1e+02 0.6429 0.8077 10.338 8.991 0.6608 10.719 10.514
1e+03 0.7143 1.7231 14.624 14.973 0.7322 15.708 15.593
1e+04 0.7857 2.7571 13.278 14.970 0.8037 13.818 14.002
1e+05 0.8572 3.5143 7.643 8.985 0.8751 7.298 7.467
peak of D: 14.894 V/eV at E* 0.7348 eV, time 1933 s
peak of g: 15.958 V/eV
largest shifted-reading error 1.089 V/eV; bound 1.263 V/eV
complete peak D: mean 0.7321 eV, std 0.1076 eV
after correction: mean 0.7500 eV, std 0.1000 eV
ripple of period 0.20 eV keeps fraction 0.5359
ripple of period 0.10 eV keeps fraction 0.1638
secant 1e3 to 1e4 s: 14.475 V/eV; D at middle (E* 0.7500 eV): 14.742; formula 14.471
half-conversion time at 330 K: 16397.6 s
half-conversion time at 390 K: 285.9 s
attempt frequency recovered: 9.240e+06 1/s
trial frequency 100 times too high: curves split by 0.0242 eV; formula 0.0238 eV
NEGLECTED EFFECTS
overdrive loss: peak height -2.30 %, half-conversion energy 2.55 meV
reverse conversion, final state 0.10 eV lower: height -3.83 %, curve moves -1.21 meV
frequency spread 0.5 decade (std): std of D 0.1134 eV
stray light 1e-06 1/s at 1e+05 s: D 7.643 becomes 8.332 V/eV
gate field 2.00 MV/cm; rough breakdown 10 MV/cm
field lowering over 0.1 nm, unit charge: 0.020 eV
channel carriers 4.31e+12 1/cm2; sites 8.62e+11 1/cm2
2D band states within kT (mass 0.34): 4.41e+12 1/cm2
Fermi level fall by 1e+05 s: 9.05 meV
tunnelling at 1e+13 Hz: rate +7.4 %, energy 2.22 meV
temperature error at 1e3 s: 1.98 meV per K
```
